# Conditioner dwell times for uniform wear of a rotating polishing pad

## Problem

A polishing pad of radius $R$ turns about its centre. A conditioner disc of radius $a$ is carried by an arm that sets the distance $s$ between the disc centre and the pad centre. A pad point loses depth at the constant rate $k$ while it is under the disc, and loses nothing otherwise. The disc never overhangs the pad edge.

Let $t(s)\,ds$ be the total time the disc centre spends between $s$ and $s+ds$, with $s_1\le s\le s_2$. Let $W(r)$ be the worn depth at pad radius $r$, averaged over the azimuth of the pad.

1. Express $W(r)$ through $t(s)$.
2. Find a smooth $t(s)$ that gives the uniform depth $D$ when the disc is small. Determine where on the pad it works, and what changes when the disc is not small.
3. Find the total time, the arm motion for one outward pass, and the dwell times of ten equal zones.
4. Compare with a sweep at constant arm speed, and with a sweep of the disc centre over the wafer track alone.
5. Examine the azimuthal variation left by a single pass, and the result if removal is proportional to sliding speed.

Use $R=390$ mm, $a=25$ mm, a wafer track from 40 to 340 mm, a pad speed of 90 rpm, $k=0.40$ µm/s and $D=0.10$ µm.

## Solution

### 1. Wear for a given dwell law

Fix $s$. A pad point at radius $r$, at angle $\psi$ from the direction of the disc centre, is under the disc if

$$r^2+s^2-2rs\cos\psi<a^2 .$$

This means $|\psi|<\varphi$, with

$$\cos\varphi=\frac{r^2+s^2-a^2}{2rs}.$$

If the right side exceeds 1, the circle of radius $r$ misses the disc and $\varphi=0$. If it is below $-1$, the whole circle is covered and $\varphi=\pi$. The covered fraction of the circle is $2\varphi/2\pi$, so

$$W(r)=\frac{k}{\pi}\int_{s_1}^{s_2}t(s)\,\varphi(r,s)\,ds .$$

The covered fraction does not depend on how far the pad has turned, so this azimuthal mean holds at any pad speed.

To solve for $t$, write the covered fraction as an integral over angle, $\varphi/\pi=(1/2\pi)\int d\psi$, taken over the covered angles. Let $\mathbf p$ be the position of the disc centre relative to the pad centre, seen from the pad. Its polar coordinates are $s$ and $\psi$, so $ds\,d\psi=d^2p/s$. The disc covers the point $\mathbf r$ when $|\mathbf p-\mathbf r|<a$. Therefore

$$W(r)=\frac{k}{2\pi}\int_{|\mathbf p-\mathbf r|<a}g(|\mathbf p|)\,d^2p,\qquad g(s)=\frac{t(s)}{s},$$

with $g=0$ outside the sweep. The factor $1/s$ appears because a given dwell time is spread over a circle of length $2\pi s$.

### 2. The uniform law

Put $\mathbf p=\mathbf r+\mathbf u$ and expand $g$ about $\mathbf r$. The linear term averages to zero over the disc. For the quadratic term, $\langle u_x^2\rangle=\langle u_y^2\rangle=a^2/4$ and $\langle u_xu_y\rangle=0$, so the mean of $g$ is $g+\tfrac12(a^2/4)\nabla^2g+\dots$. Multiplying by the area $\pi a^2$ gives

$$W(r)=\frac{ka^2}{2}\left[g(r)+\frac{a^2}{8}\nabla^2g(r)+\dots\right].$$

If $a$ is small compared with the length over which $g$ varies, the first term dominates. Uniform wear then requires constant $g$:

$$t(s)=c\,s,\qquad c=\frac{2D}{ka^2}.$$

For constant $g$ no expansion is needed. The integral is $c\pi a^2$, and $W=kca^2/2=D$ at finite $a$ as well. For $s_1>0$, the condition is that the integration disc lies wholly inside the swept annulus:

$$s_1+a\le r\le s_2-a .$$

**Edges.** Outside this plateau, $W/D$ is the fraction of a disc of radius $a$, centred at $r$, that lies between the circles of radius $s_1$ and $s_2$. For this law to wear the whole track uniformly, the disc centre must sweep from $40-25=15$ mm to $340+25=365$ mm. The disc then just reaches the pad edge, since $365+25=390$ mm. At $r=365$ mm the wear has fallen to $0.493D$. For $r\le a-s_1=10$ mm, the integration disc contains the whole inner circle, and $W/D=1-(15/25)^2=0.64$.

Disc size therefore matters through the edges. Without overhang, the plateau of this law ends at $R-2a$. For a disc of radius 54 mm that is 282 mm, short of the 340 mm required.

**Uniqueness.** At finite $a$, other laws give the same plateau. Take

$$t(s)=cs\,[1+\varepsilon J_0(qs)].$$

The function $J_0(q|\mathbf p|)$ is the average of plane waves $e^{i\mathbf q\cdot\mathbf p}$ over the directions of $\mathbf q$. Averaging each wave over the disc multiplies it by

$$\frac{1}{\pi a^2}\int_0^a2\pi u\,J_0(qu)\,du=\frac{2J_1(qa)}{qa}.$$

This vanishes when $J_1(qa)=0$, and the added term then leaves no trace on the plateau. For $|\varepsilon|\le1$ the dwell time stays non-negative. The first zero gives $q=0.1533$ mm$^{-1}$, a wavelength $2\pi/q$ of about 41 mm, or $1.6a$. As $a$ shrinks, this invisible ripple becomes ever finer, so requiring $t$ to be smooth on a fixed length scale excludes it.

### 3. Times and arm motion

The coefficient is

$$c=\frac{2(0.10)}{0.40\,(25)^2}=8.0\times10^{-4}\ \text{s/mm}^2 .$$

The total time is

$$T=\int_{s_1}^{s_2}cs\,ds=\frac c2(s_2^2-s_1^2)=\frac Dk\,\frac{s_2^2-s_1^2}{a^2}.$$

With $D/k=0.25$ s,

$$T=0.25\times\frac{365^2-15^2}{25^2}=53.2\ \text{s}\quad(0.887\ \text{min}).$$

Volume explains this form. The disc removes $k\pi a^2T$, which equals $D\pi(s_2^2-s_1^2)$, the volume of a layer of depth $D$ over the annulus swept by the disc centre.

In one outward pass, the time $d\tau$ spent in $ds$ is $cs\,ds$. Hence

$$\frac{ds}{d\tau}=\frac1{cs},\qquad s(\tau)=\sqrt{s_1^2+\frac{2\tau}{c}} .$$

Differentiating the speed once more gives

$$\frac{d^2s}{d\tau^2}=-\frac{1}{cs^2}\frac{ds}{d\tau}=-\frac1{c^2s^3}.$$

The arm starts at 83 mm/s with a deceleration of 463 mm/s² and ends at 3.4 mm/s. If the same total dwell is divided equally among $n$ passes, each pass must be $n$ times faster.

A zone from $s_i$ to $s_{i+1}$ receives $T_i=\tfrac c2(s_{i+1}^2-s_i^2)$. The first zone, for example, gets $4.0\times10^{-4}(50^2-15^2)=0.91$ s.

| Zone (mm) | Dwell (s) | Mean speed (mm/s) |
|---|---|---|
| 15–50 | 0.91 | 38.5 |
| 50–85 | 1.89 | 18.5 |
| 85–120 | 2.87 | 12.2 |
| 120–155 | 3.85 | 9.1 |
| 155–190 | 4.83 | 7.2 |
| 190–225 | 5.81 | 6.0 |
| 225–260 | 6.79 | 5.2 |
| 260–295 | 7.77 | 4.5 |
| 295–330 | 8.75 | 4.0 |
| 330–365 | 9.73 | 3.6 |

If the arm holds a constant speed within each zone, $t$ becomes a staircase and $g/c=s_{\rm mid}/s$ is no longer 1. The relative departure is greatest in the innermost zone, where $s$ changes by the largest factor. Sampled every 5 mm across the track, the depth error runs from $-2.3\%$ to $+4.8\%$ of $D$, with the largest value at $r=40$ mm. With twenty equal zones it stays within 0.8% at the same radii.

### 4. Two simpler sweeps

**Constant arm speed.** Keep the same sweep limits and total time. Then $t=t_0=53.2/350=0.152$ s/mm and $g=t_0/s$. In two dimensions,

$$\nabla^2\frac1s=\frac1s\frac{d}{ds}\left(s\cdot\frac{-1}{s^2}\right)=\frac1{s^3},$$

so

$$W(r)\simeq\frac{kt_0a^2}{2r}\left(1+\frac{a^2}{8r^2}\right).$$

At $r=190$ mm this gives 0.100 µm. At $r=40$ mm it gives 0.498 µm, while the full integral gives 0.503 µm; the difference comes from the omitted higher terms. At 340 mm the depth is 0.056 µm. The inner edge of the track wears 9.0 times as deep as the outer edge. Most of this comes from sharing the same dwell time over a shorter circle, which alone gives a factor of $340/40=8.5$; the rest comes from the finite size of the disc.

**Sweeping the track alone.** Keep $t=cs$ with the same $c$, but move the disc centre only from 40 to 340 mm. The wear at the two track edges is then $0.567D$ and $0.492D$. A straight boundary through the disc centre would give one half. Both boundaries curve towards the pad centre, which leaves less than half the disc inside a boundary circle and more than half outside it.

### 5. Where the model needs care

**A single pass.** The azimuthal mean is uniform, but individual points need not be. At $s=40$ mm the arm speed corresponds to 20.8 mm per pad turn, comparable with the disc diameter of 50 mm. The disc touches that circle while $s$ goes from 15 to 65 mm. This takes $\tfrac c2(65^2-15^2)=1.6$ s, or 2.4 turns, so some points meet the disc for longer than others.

Following marked pad points through the pass gives a mean depth of 0.100 µm at 40, 190 and 340 mm. The difference between the deepest and shallowest points is 38%, 2% and 1% of that mean, respectively. At 720 rpm, with the arm motion unchanged, the 38% falls to about 2%. If successive passes start at independent random pad angles, the relative rms variation of the accumulated depth falls as the inverse square root of their number. If identical outward passes all start at the same angle, their depth differences add and the relative variation does not fall.

**Uneven cutting under the disc.** Suppose the removal rate depends on the distance $\rho$ from the disc centre. With constant $g$, the plateau depth involves only the integral of that rate over the disc. A rate $2k\rho^2/a^2$, zero at the centre and $2k$ at the rim, has disc average $k$. The same simulation with this rate again gives a mean of 0.100 µm at all three radii.

**Removal proportional to sliding speed.** Let the pad turn at angular velocity $\Omega$ and the disc spin at $\omega$ in the same sense, and neglect the arm's own speed. At a point displaced by $\mathbf u$ from the disc centre, the sliding velocity is

$$\Omega\,\hat{\mathbf z}\times(\mathbf p+\mathbf u)-\omega\,\hat{\mathbf z}\times\mathbf u=\Omega\,\hat{\mathbf z}\times\mathbf p+(\Omega-\omega)\,\hat{\mathbf z}\times\mathbf u .$$

For $\omega=\Omega$ its magnitude is $\Omega s$ everywhere under the disc. The removal rate becomes $ks/s_0$, where $s_0$ is the position at which it equals $k$. The integrand $g$ is then replaced by $(s/s_0)(t/s)=t/s_0$, so constant $t$ is the uniform law.

With $s_0=190$ mm, the law $t=cs$ would leave 0.022 µm at 40 mm and 0.179 µm at 340 mm, a ratio of 8.1. More generally, if the rate $k(s)$ depends only on disc position, the smooth law for uniform wear is $t(s)\propto s/k(s)$. Measuring $k$ at several arm positions therefore comes before choosing the dwell law.

**The real case.** The pad size, track and pad speed are roughly those of a polisher for 300 mm wafers. The 25 mm disc radius is smaller than usual; discs about 100 mm across are common, and for these the law $t=cs$ without overhang cannot wear the whole track uniformly. The values of $k$ and $D$ are round assumptions, and $T$ scales with $D/k$. One assumption to check is a removal rate independent of sliding speed. In the matched-spin case above, removal proportional to speed changes the inner-to-outer balance by a factor of about eight, far more than the few per cent caused by ten-zone control.

The numerical output below lists the computed values.

## Computed values

```
Pad radius R = 390 mm; disc radius a = 25 mm
Wafer track = 40 to 340 mm; pad speed = 90 rpm
Removal rate k = 0.40 um/s; target depth D = 0.10 um
Centre sweep = 15 to 365 mm
Contact time per pad point D/k = 0.250 s
Dwell coefficient c = 8.000e-04 s/mm^2
Total dwell time T = 53.20 s = 0.887 min
Dwell density at s1, s2 = 0.0120, 0.2920 s/mm
Arm speed at s1, s2 = 83.33, 3.42 mm/s
Arm deceleration at s1 = 463 mm/s^2
Zone from, to (mm); dwell (s); mean speed (mm/s)
  15, 50; 0.910; 38.46
  50, 85; 1.890; 18.52
  85, 120; 2.870; 12.20
  120, 155; 3.850; 9.09
  155, 190; 4.830; 7.25
  190, 225; 5.810; 6.02
  225, 260; 6.790; 5.15
  260, 295; 7.770; 4.50
  295, 330; 8.750; 4.00
  330, 365; 9.730; 3.60
Largest plateau error, continuous law = 1.4e-14
10 zones: error range -2.25 to 4.75 %, largest at r = 40 mm
20 zones: error range -0.73 to 0.80 %, largest at r = 40 mm
Constant-speed sweep: depth at r = 40 mm is 0.5025 um
Constant-speed sweep: depth at r = 190 mm is 0.1002 um
Constant-speed sweep: depth at r = 340 mm is 0.0559 um
Constant-speed depth ratio, 40 to 340 mm = 8.99
Track-only sweep: W/D at 40, 340 mm = 0.567, 0.492
Full sweep: W/D at r = s2 = 0.493
Disc radius 54 mm: plateau ends at 282 mm
Bessel example: eps = 0.5, q = 0.1533 1/mm, max error = 3.5e-14
Simulation r = 40 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 38 % of mean
  radial step per pad turn there = 20.83 mm
Simulation r = 190 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 2 % of mean
  radial step per pad turn there = 4.39 mm
Simulation r = 340 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 1 % of mean
  radial step per pad turn there = 2.45 mm
At 720 rpm, r = 40 mm: max-min 2.2 % of mean
Speed-law removal, rate equal to k at s = 190 mm:
  t = c s: depth at 40, 340 mm = 0.0221, 0.1791 um
  t = c s: outer/inner ratio = 8.10
  constant t: depth at 40, 340 mm = 0.1000, 0.1000 um
```
